## Staircase sweeps and the set-voltage distribution

The set voltage measured in a voltage sweep can be predicted from set times measured at constant voltage. The prediction assumes that the applied voltage rises continuously. This section replaces the continuous ramp by a staircase with the same mean rate and derives the first correction in the step height $\Delta V$.

### The continuous-ramp result

At constant voltage $V$, let the probability that a cell has set by time $t$ be

$$F(t)=1-\exp\!\left[-\left(\frac{t}{\tau(V)}\right)^{\beta}\right],\qquad \tau(V)=t_0\left(\frac{V}{V_0}\right)^{-m}.$$

Here $\beta$ is the Weibull slope, $t_0$ is the scale time at the reference voltage $V_0$, and $m$ is the voltage exponent. For a time-dependent voltage, the cumulative-damage premise replaces $t/\tau$ by

$$D(t)=\int_0^t\frac{dt'}{\tau\big(V(t')\big)},\qquad F=1-\exp(-D^\beta).$$

Now let the voltage be $V=rt$, starting at zero. The assumption under study enters here: at every instant $dt=dV/r$, so that the time integral becomes a voltage integral,

$$D_{\rm c}(V)=\frac{1}{r t_0}\int_0^V\left(\frac{v}{V_0}\right)^m dv=\frac{V^{m+1}}{(m+1)\,r\,t_0V_0^m}.$$

The subscript c denotes the continuous ramp. Setting $D_{\rm c}=1$ defines the scale voltage

$$V_{63}=\left[(m+1)\,r\,t_0V_0^m\right]^{1/(m+1)},$$

and the distribution becomes

$$F_{\rm c}(V)=1-\exp\!\left[-\left(\frac{V}{V_{63}}\right)^{\kappa}\right],\qquad \kappa=\beta(m+1).$$

The set voltage is therefore Weibull distributed with slope $\kappa$ and scale $V_{63}$.

### Replacing the ramp by a staircase

Let the source hold the levels $V_n=n\,\Delta V$, with $n=1,2,\dots$, each for a dwell time $\Delta t=\Delta V/r$. The transitions between levels are abrupt. A cell that sets during dwell $n$ is recorded with set voltage $V_n$, and $F_n$ is the fraction of cells that have set by the end of that dwell.

The $n$th dwell ends at $t=n\,\Delta t$, when the continuous ramp also reaches $V_n$. During the dwell, however, the staircase is already at $V_n$ while the ramp is still climbing from $V_{n-1}$. The lead of the staircase falls linearly from $\Delta V$ to zero, with a time average of $\Delta V/2$. The staircase thus does more damage than the ramp by the time both reach $V_n$.

The damage integral is now a sum:

$$D_n=\frac{\Delta t}{t_0}\sum_{k=1}^{n}\left(\frac{k\,\Delta V}{V_0}\right)^m
=(m+1)\left(\frac{\Delta V}{V_{63}}\right)^{m+1}\sum_{k=1}^{n}k^m.$$

For $m>2$, the Euler–Maclaurin formula gives, at large $n$ and fixed $m$,

$$\sum_{k=1}^{n}k^m=\frac{n^{m+1}}{m+1}+\frac{n^m}{2}+\frac{m\,n^{m-1}}{12}+O(n^{m-2}).$$

The first term reproduces the continuous ramp. With $x=\Delta V/V_n=1/n$, the damage is

$$D_n=\left(\frac{V_n}{V_{63}}\right)^{m+1}\left[1+\frac{m+1}{2}x+\frac{m(m+1)}{12}x^2+O(x^3)\right].$$

### The correction as a voltage shift

Define an equivalent voltage $V_{\rm eq}$ as the voltage at which a continuous ramp has done the same damage:

$$D_n=\left(\frac{V_{\rm eq}}{V_{63}}\right)^{m+1}.$$

Taking the $(m+1)$th root of the bracket and expanding in $x$ gives

$$V_{\rm eq}=V_n+\frac{\Delta V}{2}-\frac{m\,\Delta V^2}{24V_n}+O(\Delta V^3).$$

To first order, the staircase distribution at its recorded levels is therefore

$$F_n=F_{\rm c}\!\left(V_n+\frac{\Delta V}{2}\right).$$

The first correction is a shift of half a step. It contains neither $\beta$, $m$, $t_0$ nor $r$. The exponent $m$ enters at second order, where the ratio of the second-order term to the first-order term has magnitude $m\,\Delta V/(12V_n)$.

Let $V_{\rm r}$ be the scale voltage read from the points $(V_n,F_n)$, that is, the voltage at which their interpolated curve reaches $F=1-1/e$. Solving $V_{\rm eq}=V_{63}$ for the recorded voltage gives

$$V_{\rm r}=V_{63}-\frac{\Delta V}{2}+\frac{m\,\Delta V^2}{24V_{63}}+O(\Delta V^3).$$

The recorded scale is lower than the continuous-ramp scale by half a step at first order.

The plotted slope changes too. On Weibull axes the ordinate is $W=\ln[-\ln(1-F)]$ and the abscissa is $\ln V$. The shifted distribution has

$$W=\kappa\ln\frac{V+\Delta V/2}{V_{63}},\qquad
\frac{dW}{d\ln V}=\frac{\kappa V}{V+\Delta V/2}
=\kappa\left(1-\frac{1}{2}\,\frac{\Delta V}{V}\right)+O(\Delta V^2).$$

The fractional reduction of the local slope is half of $\Delta V/V$ at first order. The staircase points consequently follow a slightly curved line on Weibull axes.

### Size in a hafnium oxide sweep

Consider a model hafnium oxide cell swept from zero at 1 V/s by a parameter analyser whose output is the staircase above. The assumed step is $\Delta V=$ 20 mV, which makes the dwell 20 ms. The assumed set-time parameters are $m=$ 20, $\beta=$ 0.8 and $t_0=$ 1 ms at the assumed reference voltage $V_0=$ 1 V. The results below belong to this model.

The continuous formula gives

$$V_{63}=0.8320\ \text{V},\qquad \kappa=16.8.$$

The first-order shift of the recorded scale is

$$-\frac{\Delta V}{2}=−10\ \text{mV},$$

or 1.20 percent of $V_{63}$ in magnitude. At $V_{63}$ the second-order term has 0.0401 times the magnitude of the first-order term.

The shift can also be found without the expansion. Sum the damage directly, locate the two adjacent levels whose damages lie on either side of 1, and join their points by a straight line on Weibull axes. The crossing at $W=0$ gives $V_{\rm r}=$ 0.8224 V, a shift of −9.60 mV. The local slope between these two points is 16.62, compared with 16.60 from the first-order formula evaluated at $V_{63}$.

### Consequence for the inferred set time

Suppose that $V_{\rm r}$ is inserted into the continuous-ramp formula to infer the scale time at $V_0$, with $m$ known. The apparent value $t_{\rm app}$ satisfies

$$\frac{t_{\rm app}}{t_0}=\left(\frac{V_{\rm r}}{V_{63}}\right)^{m+1}
=1-\frac{(m+1)\Delta V}{2V_{63}}+O(\Delta V^2).$$

The relative voltage error is multiplied by $m+1$ at first order. In the model cell, the directly summed staircase gives $t_{\rm app}/t_0=$ 0.784. The half-step shift thus makes the inferred time too short.

The following table repeats the direct sum for three assumed step heights, with the mean ramp rate and the set-time parameters unchanged.

| $\Delta V$ (mV) | First-order shift (mV) | Directly summed shift (mV) | $t_{\rm app}/t_0$ |
|---:|---:|---:|---:|
| 10 | −5 | −4.90 | 0.883 |
| 20 | −10 | −9.60 | 0.784 |
| 40 | −20 | −18.4 | 0.625 |

The first-order error is removed by plotting $F_n$ at $V_n+\Delta V/2$. For the 20 mV staircase, adding half a step to $V_{\rm r}$ leaves a difference of 0.400 mV from $V_{63}$. The inferred time ratio then becomes 1.01.

### The mean of the recorded voltages

The half-step correction must not be added to the arithmetic mean of the recorded set voltages. With $F_0=0$, summation by parts gives this mean as

$$\overline V_{\rm rec}=\sum_{n=1}^{\infty}V_n(F_n-F_{n-1})
=\Delta V\sum_{n=0}^{\infty}(1-F_n).$$

Inserting the first-order result for $F_n$ yields

$$\overline V_{\rm rec}=\Delta V\sum_{n=0}^{\infty}
\left[1-F_{\rm c}\!\left(\left(n+\tfrac12\right)\Delta V\right)\right]+O(\Delta V^2).$$

This is the midpoint rule for the integral of the continuous-ramp survival probability. For $\kappa>2$ and $m>2$ it gives

$$\overline V_{\rm rec}=\int_0^\infty[1-F_{\rm c}(V)]\,dV+O(\Delta V^2)
=V_{63}\,\Gamma\!\left(1+\frac1\kappa\right)+O(\Delta V^2).$$

The first-order correction to the mean vanishes. The reason is that $F_n$ describes the recorded distribution over the whole interval from $V_n$ to $V_{n+1}$, and to first order it equals the continuous distribution at the midpoint of that interval. Reading the distribution at the left edge of each interval produces the half-step shift, while the mean uses the entire step function.

For the model cell with 20 mV steps, the directly summed mean is 0.8066 V and the continuous-ramp mean is 0.8061 V. Their difference is 0.415 mV.

### Dependence on the sweep rate

The effect of changing $r$ depends on which staircase parameter is held fixed. At fixed $\Delta V$, a slower sweep lengthens each dwell and leaves the first-order shift at $-\Delta V/2$. Since $V_{63}\propto r^{1/(m+1)}$, the relative shift $\Delta V/(2V_{63})$ increases as the sweep is slowed. At fixed dwell time, $\Delta V=r\,\Delta t$, and the shift becomes $-r\,\Delta t/2$. Its magnitude then decreases in proportion to the sweep rate.

The continuous-ramp formula is thus recovered by reducing the step height. Slowing the sweep at constant step height does not remove the correction.